# Why rare gas species persist while condensed phases can vanish exactly

Feed hydrogen with \(5.0\times10^{-4}\) mol of antimony atoms per mole of H₂, and let the mixture reach equilibrium at 800 K and 100 Torr. In the model used here, forming one stibine molecule, SbH₃, from hydrogen gas and solid antimony costs a standard free energy of \(22.8\,kT\). Yet stibine is present, at a mole fraction of \(4.2\times10^{-11}\), or about \(5\times10^{10}\) molecules per litre. Moving one antimony atom from this gas into solid antimony costs just \(0.137\,kT\). Yet the equilibrium amount of solid is zero. The expensive substance is there and the cheap one is not. (The first number is a standard cost and the second a marginal one. Counted like the second, from the atoms in this gas and leaving out its own mixing logarithm, stibine costs \(23.9\,kT\), so the contrast holds on a common basis.)

The size of the cost therefore cannot decide whether a substance appears. What matters is the cost of the first trace. If this cost falls without limit as the amount goes to zero, the substance must appear; if it stays finite, its sign decides.

## The free energy and its two kinds of slope

Let \(n_i\) be the amounts of the gas species, \(N=\sum_i n_i\) their sum, and \(m_s\) the amounts of pure condensed phases. Temperature \(T\), pressure \(P\) and the total amount of each element are fixed. The gas is ideal, so species \(i\) has the partial pressure \(p_i=Pn_i/N\) and the chemical potential

\[
\frac{\mu_i}{RT}=g_i+\ln\frac{p_i}{P_0}=g_i+\ln\frac{P}{P_0}+\ln\frac{n_i}{N},\qquad P_0=1\ \text{bar}.
\]

Here \(g_i\) is the standard free energy divided by \(RT\) (per molecule, by \(kT\)). The Gibbs energy is the sum of amounts times chemical potentials:

\[
\frac{G}{RT}=\sum_i n_i\left[g_i+\ln\frac{P}{P_0}+\ln\frac{n_i}{N}\right]+\sum_s m_s g_s .
\]

A pure condensed phase has nothing to mix with, so its term is linear. Its small dependence on pressure is neglected. I count \(g\) from H₂ gas and solid antimony, which are both given \(g=0\). This changes \(G\) only by a constant, because the element totals are fixed.

The slope with respect to one gas amount \(n_j\) needs care, since \(N\) also contains \(n_j\):

\[
\frac{\partial}{\partial n_j}\sum_i n_i\ln\frac{n_i}{N}
=\ln\frac{n_j}{N}+1-\sum_i\frac{n_i}{N}=\ln\frac{n_j}{N}.
\]

The 1 comes from differentiating \(\ln n_j\), and the last sum from differentiating \(-\ln N\); they cancel. So

\[
\frac{1}{RT}\frac{\partial G}{\partial n_j}=g_j+\ln\frac{P}{P_0}+\ln\frac{n_j}{N},
\qquad
\frac{1}{RT}\frac{\partial G}{\partial m_s}=g_s .
\]

As \(n_j\to0\) with \(N>0\), the first slope goes to \(-\infty\), however large \(g_j\) is. The second stays finite. The mixing term \(n_j\ln(n_j/N)\) itself goes to zero; only its slope diverges.

## A proof that respects the element balances

A species cannot be added by itself, because its atoms must come from other species. The argument must therefore move between states that all satisfy the balances.

Suppose a state \(x^*\) minimizes \(G\) and contains gas, \(N^*>0\), but lacks some species that another feasible state \(y\) contains. Call the set of these species \(Z\), and let \(Y=\sum_{i\in Z}y_i>0\). Consider the mixtures

\[
x(t)=(1-t)\,x^*+t\,y,\qquad 0<t<1 .
\]

They are feasible, because the balances are linear and the amounts stay nonnegative. A species in \(Z\) has the amount \(ty_i\) and contributes

\[
t y_i\left[g_i+\ln\frac{P}{P_0}+\ln t+\ln y_i-\ln N(t)\right]=y_i\,t\ln t+O(t),
\]

where \(N(t)\to N^*>0\) keeps the last logarithm finite. The gas species already present have smooth terms near \(t=0\), so they change by \(O(t)\). The condensed phases also change by \(O(t)\), being linear. Altogether, for some constant \(C\) and small \(t\),

\[
\frac{G(x(t))-G(x^*)}{RT}\le t\,(Y\ln t+C).
\]

This is negative once \(t\) is small enough, so \(x^*\) was not a minimum. Hence, if gas is present at equilibrium, every listed gas species that some feasible state contains has a nonzero amount.

The word "feasible" is stronger than "made of the available elements". List only H₂O and H₂, with 2 mol of H atoms and 1 mol of O atoms. The oxygen balance gives \(n_{\mathrm{H_2O}}=1\) mol, and the hydrogen balance then leaves \(n_{\mathrm{H_2}}=0\), although hydrogen is available. If O₂ joins the list, water can be split, up to 1 mol of H₂ becomes feasible, and the theorem applies to all three species.

## How small is the nonzero amount?

Add a small amount \(\varepsilon\) of stibine to a gas that lacks it, by the reaction \(\tfrac14\mathrm{Sb_4}+\tfrac32\mathrm{H_2}\to\mathrm{SbH_3}\). While \(\varepsilon\) is far below the amounts of Sb₄ and H₂, their chemical potentials hardly change. The marginal cost is then a constant plus \(\ln\varepsilon\). It must vanish at the equilibrium amount \(n_{\rm eq}\), which fixes the constant:

\[
\frac{1}{RT}\frac{dG}{d\varepsilon}=\ln\frac{\varepsilon}{n_{\rm eq}},
\qquad
\frac{\Delta G}{RT}=\int_0^\varepsilon\ln\frac{\varepsilon'}{n_{\rm eq}}\,d\varepsilon'
=\varepsilon\left[\ln\frac{\varepsilon}{n_{\rm eq}}-1\right].
\]

In the example \(n_{\rm eq}=4.16\times10^{-11}\) mol per mole of H₂ fed. The average cost \(\Delta G/(RT\varepsilon)\), evaluated directly from \(G\), is \(+4.48\) for \(\varepsilon=10^{-8}\), \(-4.73\) for \(10^{-12}\) and \(-13.94\) for \(10^{-16}\) (same units). Each step of \(10^{-4}\) in amount lowers it by \(4\ln10=9.21\), without limit. The same procedure for solid antimony gives \(0.137\) at all three amounts.

At \(\varepsilon=n_{\rm eq}\) the bracket equals \(-1\), so the total gain is \(n_{\rm eq}RT\), here \(2.8\times10^{-7}\) J per mole of H₂. The infinite slope buys a tiny gain, but any gain is enough to exclude zero.

To find \(n_{\rm eq}\) itself, let \(a\) be the activity of antimony, defined by \(\mu_{\rm Sb}=\mu_{\rm solid}+RT\ln a\). Each gas species is in equilibrium with its atoms. For a molecule with \(\sigma\) antimony and \(h\) hydrogen atoms this means

\[
g_i+\ln\frac{p_i}{P_0}=\sigma\ln a+\frac h2\ln\frac{p_{\rm H_2}}{P_0},
\qquad
\frac{p_i}{P_0}=e^{-g_i}a^{\sigma}\left(\frac{p_{\rm H_2}}{P_0}\right)^{h/2}.
\]

For stibine \(\sigma=1\) and \(h=3\). With \(P=100\) Torr \(=0.1333\) bar, nearly all of it hydrogen, dividing by \(P/P_0\) leaves the power \(\tfrac12\):

\[
x_{\rm SbH_3}\approx e^{-22.758}\times0.872\times(0.1333)^{1/2}\approx4.2\times10^{-11}.
\]

A high cost makes an amount exponentially small, and an exponential of a finite number is not zero.

## Why the solid can be absent

Now take one mole of antimony atoms out of the gas, as a quarter mole of Sb₄, and put it into the solid. The solid has \(g=0\), so the marginal cost is

\[
\frac{1}{RT}\frac{dG}{dm}=0-\frac14\left[g_{\rm Sb_4}+\ln\frac{p_{\rm Sb_4}}{P_0}\right]=-\ln a .
\]

At the lower feed the mole fraction of Sb₄ is \(1.239\times10^{-4}\), so its pressure is \(1.652\times10^{-5}\) bar, with logarithm \(-11.011\). Hence the cost is \(-\tfrac14(10.462-11.011)=+0.137\). The first trace of solid raises \(G\), and no logarithm comes to its rescue. The amount would have to become negative to lower \(G\), which is impossible, so the minimum sits on the boundary \(m=0\).

Could a larger amount of solid still pay? It could not, because \(G\) is convex. Along any straight line of states with amounts changing at rates \(d_i\), the second derivative of the mixing term is

\[
\sum_i\frac{d_i^2}{n_i}-\frac{\left(\sum_i d_i\right)^2}{N}\ge0 .
\]

The inequality is that of Cauchy and Schwarz, applied to the numbers \(d_i/\sqrt{n_i}\) and \(\sqrt{n_i}\). All other terms are linear. A convex function that does not fall at the start of a line does not fall below its starting value later.

The general rule has the same form. Let \(\lambda_e\) be the equilibrium chemical potential of element \(e\), divided by \(RT\), and let phase \(s\) contain \(c_{se}\) atoms of it. Then

\[
g_s-\sum_e c_{se}\lambda_e\ge0,\qquad m_s\ge0,\qquad
m_s\left(g_s-\sum_e c_{se}\lambda_e\right)=0 .
\]

If the cost is positive the phase is absent. If the phase is present the cost must be zero, since otherwise adding or removing some of it would lower \(G\).

## Crossing the threshold

As the feed \(b\) of antimony atoms per H₂ increases, \(a\) rises until it reaches 1. The saturated gas has mole fractions \(2.146\times10^{-4}\) of Sb₄ and \(2.76\times10^{-6}\) of Sb₂; the other antimony species are negligible in the count. The threshold feed is therefore

\[
b^*\approx\frac{4(2.146\times10^{-4})+2(2.76\times10^{-6})}{0.9998}=8.64\times10^{-4}.
\]

The denominator is the mole fraction of H₂, which holds nearly all the hydrogen.

Beyond \(b^*\) the activity stays at 1. With \(T\) and \(P\) fixed, this fixes the composition of the gas, and the hydrogen fixes its quantity. All further antimony must become solid:

\[
m=0\quad(b\le b^*),\qquad m=b-b^*\quad(b\ge b^*).
\]

For \(b=2.0\times10^{-3}\) this gives \(m=1.136\times10^{-3}\) mol per mole of H₂. The amount of solid has a kink at the threshold, while stibine passes through it without ever being zero: its mole fraction is \(4.2\times10^{-11}\) at the lower feed and \(4.8\times10^{-11}\) at the higher one.

The small cost of \(0.137\,kT\) at the lower feed also has a simple origin. Sb₄ carries most of the antimony and its pressure varies as \(a^4\), so \(a\approx(b/b^*)^{1/4}\). The feed is at 58% of the threshold, but its fourth root is already 0.87.

## The whole gas phase can vanish too

The proof required \(N^*>0\). Without gas, \(\ln(n_i/N)\) need not diverge, because \(n_i\) and \(N\) go to zero together. Doubling all gas amounts doubles the mixing term, so gas of a fixed composition has a finite cost per molecule, just as a condensed phase has.

Consider pure antimony under a piston at fixed pressure. One mole of gas with mole fractions \(x_i\), made from the solid, costs

\[
\frac{\Delta G}{RT}=\sum_i x_i(c_i+\ln x_i),\qquad c_i=g_i+\ln\frac{P}{P_0}.
\]

Minimize this with \(\sum_i x_i=1\), using a multiplier \(\nu\). The condition \(c_i+\ln x_i+1=\nu\) makes \(x_i\) proportional to \(e^{-c_i}\), so \(x_i=e^{-c_i}/q\) with \(q=\sum_j e^{-c_j}\). Then \(c_i+\ln x_i=-\ln q\) for every species, and

\[
\frac{\Delta G_{\min}}{RT}=-\ln q=\ln\frac{P}{P_{\rm sat}},\qquad P_{\rm sat}=P_0\sum_i e^{-g_i}.
\]

In the model the summed saturation pressure of Sb, Sb₂ and Sb₄ is 0.0217 Torr, about three to four times the value for real antimony at 800 K. At 100 Torr the best possible gas costs \(\ln(100/0.0217)=8.4\,kT\) per molecule, so there is no gas, and all three species vanish exactly. In the first example hydrogen prevents this: it has no condensed phase to enter in the model, so it keeps \(N>0\).

A rigid vessel behaves differently. At fixed volume \(V\) the quantity to minimize is \(F=G-PV\). With \(PV=NRT\) and \(Pn_i/N=n_iRT/V\), the gas part becomes

\[
\frac{F}{RT}=\sum_i n_i\left[g_i+\ln\frac{n_iRT}{P_0V}-1\right],
\qquad
\frac{1}{RT}\frac{\partial F}{\partial n_i}=g_i+\ln\frac{n_iRT}{P_0V}.
\]

The total \(N\) has gone from the logarithm, and the slope is infinite even in an empty vessel. Over solid antimony, whose own volume is neglected, \(n_i=e^{-g_i}P_0V/RT\). With the model data one litre at 800 K holds about \(8\times10^{11}\) Sb, \(3\times10^{15}\) Sb₂ and \(3\times10^{17}\) Sb₄ molecules. These match the numbers per litre in hydrogen at the higher feed, because with \(a=1\) the partial pressures of these species do not depend on the carrier.

An ideal condensed solution has the same mixing term as the gas at fixed pressure. It can vanish as a whole, but while it is present it contains each of its feasible components.

## What the logarithm counts

Let each of \(M\) gas molecules be able to turn into a rare isomer at a cost \(\Delta\), in units of \(kT\). There are \(\binom Mk\) ways to choose \(k\) of them, so the sum over states and the mean number are

\[
\sum_k\binom Mk e^{-k\Delta}=(1+e^{-\Delta})^M,\qquad
\langle k\rangle=-\frac{\partial}{\partial\Delta}\ln(1+e^{-\Delta})^M=\frac{M}{1+e^{\Delta}} .
\]

For \(\Delta=8\) the mean fraction is \(3.35\times10^{-4}\) at any \(M\). With 100 molecules the mean number is 0.034, so the isomer is usually absent at a given moment; with 10,000 it is 3.4. A nonzero equilibrium amount is thus a mean. The first isomer can be any of \(M\) molecules, which lowers its free energy by \(kT\ln M\). In the limit of large \(M\) this becomes the infinite slope.

A condensed lump fixed in place has no such choice. Let \(M\) carrier molecules and \(k\) solute molecules form the gas, while \(m\) further solute molecules sit in the lump, with \(k+m\) fixed. If a solute molecule costs \(g\) in the gas, the weight is \(W(m)=\binom{M+k}{k}e^{-kg}\). Moving one more molecule into the lump multiplies it by

\[
\frac{W(m+1)}{W(m)}=\frac{k}{M+k}\,e^{g}=\frac{x}{x_{\rm sat}}=S,\qquad x_{\rm sat}=e^{-g},
\]

where \(x\) is the solute fraction in the gas. Below saturation \(S<1\). In a large system \(S\) hardly changes while the lump is small, so the weights form a geometric series with mean

\[
\langle m\rangle=\frac{\sum_m mS^m}{\sum_m S^m}=\frac{S}{1-S}.
\]

This does not grow with the system. For \(S=0.5\), with \(S\) evaluated for all solute in the gas, the limit is 1. Explicit sums give 0.77, 0.97 and 0.996 for 10, 100 and 1000 solute molecules at fixed composition. The lump's share of the solute falls from 8% to 0.1%, and tends to zero. That is the sense in which a condensed phase vanishes exactly: its amount per size of the system is zero, although small fluctuations remain.

Above saturation the outcome changes. With \(x_{\rm sat}=0.2\), 9000 carriers can hold \(k\) solute molecules with \(k/(9000+k)=0.2\), so \(k=2250\). Of 4500 solute molecules half must condense, and the sum gives a share of 0.4999.

## The model beside a real reactor

Hydrogen at reduced pressure and a temperature near 800 K lie in the regime of antimonide vapour epitaxy. The formation data are rough, rounded values, close to room-temperature tables and used at 800 K without heat-capacity corrections. With those corrections \(g\) rises to about 11.5 for Sb₄ and 23.8 for SbH₃, the saturation pressure falls from 0.022 to about 0.008 Torr, and the threshold falls to about \(3\times10^{-4}\). Real antimony would therefore deposit already at the lower feed; the solid is absent only at feeds below this smaller threshold. The threshold is this sensitive because the data enter through exponentials. With all else fixed, an Sb₄ enthalpy lower by 0.05 eV multiplies it by 2.1, and a temperature higher by 10 K by 1.5. An Sb₄ enthalpy higher by 0.05 eV about halves it, to \(4.2\times10^{-4}\), and solid would then appear even at the lower feed. The absence of solid at that feed is thus a result for the model data, not a prediction for a particular reactor. In a solid particle of radius \(r=10\) nm, the surface raises the chemical potential by \(2\gamma v/r\approx0.22\,kT\) per atom, taking a rough surface energy \(\gamma=0.4\) J/m² and an atomic volume \(v=0.030\) nm³. The particle therefore needs the activity \(a=e^{0.22}\) to survive, and because the pressure of Sb₄ varies as \(a^4\), its threshold is higher by a factor of about \(e^{4\times0.22}\approx2.4\). At feeds between the two thresholds such a particle would evaporate, although bulk antimony is stable. Gas nonideality is negligible here: even a generous virial coefficient of 100 cm³/mol gives only \(2\times10^{-4}\,kT\) per molecule, and that of hydrogen itself, below 20 cm³/mol, gives about \(3\times10^{-5}\,kT\).

The list of species is an assumption as well. Sb₃ was left out, which amounts to forcing it to zero. With enthalpy and entropy midway between those of Sb₂ and Sb₄ it would raise the threshold by about 8%. That guess is generous: Sb₃ is an open-shell molecule, a rough density-functional estimate places it some 0.7 to 0.8 eV above the midpoint, and 0.3 eV would already cut the effect to about 0.1%. A real reactor also contains the group-III element and the organic parts of the precursors, and its gas may leave before slow reactions finish. A species that forms too slowly can then be far from its equilibrium amount, by a factor that thermodynamics cannot supply. The infinite slope guarantees a place in the equilibrium mixture; it says nothing about the time needed to fill it. The values behind the example are collected in the numerical output below.

## Values computed for the example and the checks

```
T = 800 K, P = 100 Torr, kT = 0.06894 eV
species: enthalpy (eV), entropy (k), g (kT)
  H2     0.00    0.0    0.000
  H      2.30    6.5   26.863
  Sb     2.70   16.0   23.165
  Sb2    2.40   20.0   14.814
  Sb4    2.10   20.0   10.462
  SbH3   1.50   -1.0   22.758
threshold feed b* = 8.63998e-04 mol Sb per mol H2
feed 5.0e-04 mol Sb per mol H2: activity a = 0.87178
  solid Sb = 0.00000e+00 mol per mol H2
  H2    mole fraction 9.9987e-01, number in 1 litre 1.207e+21
  H     mole fraction 5.9030e-12, number in 1 litre 7.125e+09
  Sb    mole fraction 5.6880e-10, number in 1 litre 6.866e+11
  Sb2   mole fraction 2.1012e-06, number in 1 litre 2.536e+15
  Sb4   mole fraction 1.2393e-04, number in 1 litre 1.496e+17
  SbH3  mole fraction 4.1581e-11, number in 1 litre 5.019e+10
feed 2.0e-03 mol Sb per mol H2: activity a = 1.00000
  solid Sb = 1.13600e-03 mol per mol H2
  H2    mole fraction 9.9978e-01, number in 1 litre 1.207e+21
  H     mole fraction 5.9027e-12, number in 1 litre 7.125e+09
  Sb    mole fraction 6.5247e-10, number in 1 litre 7.876e+11
  Sb2   mole fraction 2.7647e-06, number in 1 litre 3.337e+15
  Sb4   mole fraction 2.1457e-04, number in 1 litre 2.590e+17
  SbH3  mole fraction 4.7690e-11, number in 1 litre 5.757e+10
cost per amount added (RT), at added amount (mol per mol H2),
  feed 5.0e-04: first SbH3, then solid Sb
  1e-8:    4.4826    0.1372
  1e-12:   -4.7278    0.1372
  1e-16:  -13.9381    0.1372
SbH3 equilibrium amount = 4.1586e-11 mol per mol H2
G gained by admitting SbH3 = 2.766e-07 J per mol H2
pure Sb: saturation pressure = 0.02173 Torr
pure Sb at 100 Torr: least cost of gas = 8.434 kT per molecule
pure Sb, fixed 1 litre: numbers of Sb, Sb2, Sb4 = 7.876e+11, 3.337e+15, 2.590e+17
largest H2 amount, H:O = 2:1: 0.0 mol without O2, 1.0 mol with O2
counting: saturated fraction 0.2, saturation ratio 0.50
  90 carriers, 10 solutes: mean lump 0.7714, share 7.71e-02
  900 carriers, 100 solutes: mean lump 0.9662, share 9.66e-03
  9000 carriers, 1000 solutes: mean lump 0.9964, share 9.96e-04
  9000 carriers, 4500 solutes: lump share 0.4999
  rare isomer, cost 8 kT, 100 molecules: mean 0.0335, fraction 3.3535e-04
  rare isomer, cost 8 kT, 10000 molecules: mean 3.3535, fraction 3.3535e-04
neglected effects, factor on threshold feed:
  Sb4 enthalpy lower by 0.05 eV: 2.059
  temperature higher by 10 K: 1.457
  particle radius 10 nm, 0.4 J/m2, 0.030 nm3 per atom: 2.380
  Sb3 with midpoint data: 1.085
gas nonideality, virial 100 cm3/mol: 2.0e-04 kT
pressure term of solid: 3.6e-05 kT per atom
```
